# Why closed lead channels alter the transmission of a ribbon: a program that tests the result

```python
"""
Closed lead channels of a ribbon add nothing to Gamma, yet alter transmission.
Result under test: Sigma = Lambda - i Gamma/2. Closed channels enter Lambda
only, and act on T = Tr[Gamma_L G Gamma_R G^dagger] through G if the scatterer
mixes open and closed modes. For one impurity cell U and one open mode,
    T = (1/U + B)^2 / ((1/U + B)^2 + A^2),
    A = chi_1^2/(2 t sin ka),  B = sum_closed chi_n^2/(2 t sinh kappa_n a).
Symbols: t hopping energy, a mesh spacing, chi_n transverse mode at the cell,
k and kappa_n propagating and decaying wave numbers, G retarded Green function.
Energies are in eV in the wire example and in units of t in the general tests.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def transverse_modes(sites, t):
    n = np.arange(1, sites + 1)
    chi = np.sqrt(2 / (sites + 1)) * np.sin(np.outer(n, n) * np.pi / (sites + 1))
    return chi, 4 * t - 2 * t * np.cos(n * np.pi / (sites + 1))


def mode_self_energy(energy, eps, t):
    x = (energy - eps) / (2 * t)
    is_open = np.abs(x) < 1
    root = np.sqrt(np.abs(x**2 - 1))
    return t * np.where(is_open, x - 1j * root, x - np.sign(x) * root), is_open


def lead_self_energy(energy, sites, t, keep_closed=True):
    chi, eps = transverse_modes(sites, t)
    sigma, is_open = mode_self_energy(energy, eps, t)
    if not keep_closed:
        sigma = np.where(is_open, sigma, 0)
    return (chi * sigma) @ chi.T


def decimated_self_energy(energy, sites, t, eta=1e-9):
    """Semi-infinite lead built by repeated doubling, without mode formulas."""
    one = np.eye(sites)
    bulk = (4 * t * one - t * np.eye(sites, k=1) - t * np.eye(sites, k=-1)).astype(complex)
    surface = bulk.copy()
    forward = -t * one.astype(complex)
    backward = forward.copy()
    z = (energy + 1j * eta * t) * one
    for _ in range(60):
        g = np.linalg.inv(z - bulk)
        fgb, bgf = forward @ g @ backward, backward @ g @ forward
        surface = surface + fgb
        bulk = bulk + fgb + bgf
        forward, backward = forward @ g @ forward, backward @ g @ backward
        if max(np.abs(forward).max(), np.abs(backward).max()) < 1e-14:
            break
    return t**2 * np.linalg.inv(z - surface)


def device_hamiltonian(potential, t):
    slices, sites = potential.shape
    transverse = 4 * t * np.eye(sites) - t * (np.eye(sites, k=1) + np.eye(sites, k=-1))
    along = -t * (np.eye(slices, k=1) + np.eye(slices, k=-1))
    return (np.kron(np.eye(slices), transverse) + np.kron(along, np.eye(sites))
            + np.diag(potential.ravel()))


def end_to_end_green(energy, potential, t, sigma):
    size, sites = potential.size, potential.shape[1]
    inverse = energy * np.eye(size) - device_hamiltonian(potential, t).astype(complex)
    inverse[:sites, :sites] -= sigma
    inverse[-sites:, -sites:] -= sigma
    source = np.eye(size, sites)
    return np.linalg.solve(inverse, source)[-sites:]


def caroli(energy, potential, t, keep_closed=True):
    sigma = lead_self_energy(energy, potential.shape[1], t, keep_closed)
    gamma = 1j * (sigma - sigma.conj().T)
    g = end_to_end_green(energy, potential, t, sigma)
    return np.trace(gamma @ g @ gamma @ g.conj().T).real


def fisher_lee(energy, potential, t):
    sites = potential.shape[1]
    chi, eps = transverse_modes(sites, t)
    sigma, is_open = mode_self_energy(energy, eps, t)
    g = end_to_end_green(energy, potential, t, lead_self_energy(energy, sites, t))
    root = np.sqrt(-2 * sigma.imag[is_open])
    c = chi[:, is_open]
    return 1j * root[:, None] * (c.T @ g @ c) * root[None, :]


def wave_matching(energy, potential, t):
    """Scattering amplitudes from the wave equation, without Green functions."""
    slices, sites = potential.shape
    chi, eps = transverse_modes(sites, t)
    lam = np.empty(sites, complex)
    for n in range(sites):
        roots = np.roots([1, -(eps[n] - energy) / t, 1]).astype(complex)
        propagating = abs(eps[n] - energy) < 2 * t
        lam[n] = roots[np.argmax(roots.imag)] if propagating else roots[np.argmin(abs(roots))]
    is_open = np.abs(eps - energy) < 2 * t
    size = slices * sites
    operator = energy * np.eye(size) - device_hamiltonian(potential, t)
    embed = np.eye(size)
    embed[:sites, :sites] = chi
    embed[-sites:, -sites:] = chi
    matrix = (operator @ embed).astype(complex)
    matrix[:sites, :sites] += t * chi * lam
    matrix[-sites:, -sites:] += t * chi * lam
    incoming = np.zeros((size, is_open.sum()), complex)
    incoming[:sites] = chi[:, is_open]
    rhs = -operator @ incoming
    rhs[:sites] -= t * chi[:, is_open] / lam[is_open]
    outgoing = np.linalg.solve(matrix, rhs)[-sites:][is_open]
    speed = np.sqrt(lam[is_open].imag)
    return speed[:, None] * outgoing / speed[None, :]


def open_block_transmission(energy, potential, t, couple_closed=True):
    """Eliminate closed modes, or omit them altogether."""
    slices, sites = potential.shape
    chi, eps = transverse_modes(sites, t)
    sigma, is_open = mode_self_energy(energy, eps, t)
    basis = np.kron(np.eye(slices), chi)
    h = (basis.T @ device_hamiltonian(potential, t) @ basis).astype(complex)
    ends = np.zeros((slices, sites), complex)
    ends[0] += sigma
    ends[-1] += sigma
    h += np.diag(ends.ravel())
    o = np.tile(is_open, slices)
    effective = h[np.ix_(o, o)].copy()
    if couple_closed:
        h_cc = h[np.ix_(~o, ~o)]
        effective += h[np.ix_(o, ~o)] @ np.linalg.solve(
            energy * np.eye(len(h_cc)) - h_cc, h[np.ix_(~o, o)])
    g = np.linalg.inv(energy * np.eye(len(effective)) - effective)
    count = is_open.sum()
    gamma = -2 * sigma.imag[is_open]
    return float(np.sum(gamma[:, None] * np.abs(g[-count:, :count])**2 * gamma[None, :]))


def impurity_terms(energy, t, spacing, width, position, buffer=None):
    """A and B for one open mode; buffer=None keeps the closed self-energy."""
    n = np.arange(1, int(round(width / spacing)))
    weight = 2 * spacing / width * np.sin(n * np.pi * position / width)**2
    cosine = (4 * t - 2 * t * np.cos(n * np.pi * spacing / width) - energy) / (2 * t)
    assert abs(cosine[0]) < 1 and np.all(cosine[1:] > 1)
    term_a = weight[0] / (2 * t * np.sqrt(1 - cosine[0]**2))
    kappa = np.arccosh(cosine[1:])
    parts = weight[1:] / (2 * t * np.sinh(kappa))
    if buffer is not None:
        parts = parts * np.tanh(kappa * (buffer + 1))
    return term_a, parts.sum(), kappa[0]


def impurity_transmission(depth, term_a, term_b):
    return (1 / depth + term_b)**2 / ((1 / depth + term_b)**2 + term_a**2)


# General tests: energies with channels closed from below and from above.
rng = np.random.default_rng(4)
disorder = rng.uniform(-1.5, 1.5, (4, 6))
uniform_barrier = np.repeat(np.array([0.3, 0.7, 0.5, 0.2])[:, None], 6, axis=1)
worst_sigma = worst_amplitude = worst_elimination = worst_uniform = 0.0
largest_change = 0.0
for energy in (0.5, 1.0, 5.0):
    chi, eps = transverse_modes(6, 1.0)
    _, is_open = mode_self_energy(energy, eps, 1.0)
    numerical = decimated_self_energy(energy, 6, 1.0)
    worst_sigma = max(worst_sigma, np.abs(numerical - lead_self_energy(energy, 6, 1.0)).max())
    gamma = 1j * (numerical - numerical.conj().T)
    assert np.sum(np.linalg.eigvalsh(gamma) > 1e-4) == is_open.sum()
    assert np.abs(gamma @ chi[:, ~is_open]).max() < 1e-6
    assert np.abs(chi[:, ~is_open].T @ numerical @ chi[:, ~is_open]).max() > 0.1
    matched = wave_matching(energy, disorder, 1.0)
    total = np.sum(np.abs(matched)**2)
    worst_amplitude = max(worst_amplitude, np.abs(matched - fisher_lee(energy, disorder, 1.0)).max())
    assert abs(total - caroli(energy, disorder, 1.0)) < 1e-9
    worst_elimination = max(worst_elimination,
                            abs(total - open_block_transmission(energy, disorder, 1.0)))
    largest_change = max(largest_change, abs(total - caroli(energy, disorder, 1.0, False)))
    barrier_full = np.sum(np.abs(wave_matching(energy, uniform_barrier, 1.0))**2)
    assert barrier_full < is_open.sum() - 1e-3
    worst_uniform = max(worst_uniform,
                        abs(barrier_full - caroli(energy, uniform_barrier, 1.0, False)))
assert worst_sigma < 1e-6          # finite imaginary energy in the decimation
assert worst_amplitude < 1e-9 and worst_elimination < 1e-9
assert worst_uniform < 1e-9 and largest_change > 1e-3

# Wire example: rough GaAs mass, chosen geometry and inclusion.
mass, spacing, width, position = 0.067, 2.0, 30.0, 10.0
energy, depth = 0.015, -0.200
kinetic = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18
hop = kinetic / spacing**2
sites = int(round(width / spacing)) - 1
row = int(round(position / spacing)) - 1
chi, eps = transverse_modes(sites, hop)
subband = eps - 2 * hop


def inclusion(buffer, strength=depth):
    potential = np.zeros((2 * buffer + 1, sites))
    potential[buffer, row] = strength
    return potential


for test_energy in (0.009, energy, 0.022):
    a_term, b_term, _ = impurity_terms(test_energy, hop, spacing, width, position)
    for strength in (depth, -depth, -0.7):
        expected = impurity_transmission(strength, a_term, b_term)
        direct = abs(wave_matching(test_energy, inclusion(1, strength), hop)[0, 0])**2
        assert abs(expected - direct) < 1e-9
        assert abs(expected - caroli(test_energy, inclusion(0, strength), hop)) < 1e-9

a_term, b_term, kappa = impurity_terms(energy, hop, spacing, width, position)
t_full = caroli(energy, inclusion(0), hop)
t_open = open_block_transmission(energy, inclusion(0), hop, False)
t_cut = caroli(energy, inclusion(0), hop, False)
t_repulsive = caroli(energy, inclusion(0, -depth), hop)
t_repulsive_open = open_block_transmission(energy, inclusion(0, -depth), hop, False)
assert t_full < t_cut < t_open and t_repulsive > t_repulsive_open
assert abs(t_open - impurity_transmission(depth, a_term, 0)) < 1e-10
effective_depth = depth / (1 + depth * b_term)

buffers = (0, 1, 3, 6, 10)
buffered = []
for count in buffers:
    value = caroli(energy, inclusion(count), hop, False)
    a_cut, b_cut, _ = impurity_terms(energy, hop, spacing, width, position, count)
    assert abs(value - impurity_transmission(depth, a_cut, b_cut)) < 1e-9
    buffered.append(value)
error_12 = caroli(energy, inclusion(12), hop, False) - t_full
error_13 = caroli(energy, inclusion(13), hop, False) - t_full
decay_ratio, decay_law = error_13 / error_12, np.exp(-2 * kappa)
assert abs(decay_ratio / decay_law - 1) < 0.01   # higher powers of the tail remain

zero_energy = brentq(lambda e: 1 / depth + impurity_terms(e, hop, spacing, width, position)[1],
                     energy, subband[1] - 1e-7, xtol=1e-15)
t_zero = abs(wave_matching(zero_energy, inclusion(1), hop)[0, 0])**2
t_threshold = abs(wave_matching(subband[1] - 1e-9, inclusion(1), hop)[0, 0])**2
assert t_zero < 1e-10 and t_threshold > 0.9999

sigma = lead_self_energy(energy, sites, hop)
wave = chi.T @ end_to_end_green(energy, inclusion(0), hop, sigma) @ chi[:, 0]
closed_weight = np.sum(np.abs(wave[1:])**2) / np.sum(np.abs(wave)**2)
sigma_n, _ = mode_self_energy(energy, eps, hop)

# Sizes of effects left out of the model.
fine_sites = 3 * (sites + 1) - 1
fine = np.zeros((3, fine_sites))
centre = 3 * (row + 1) - 1
fine[:, centre - 1:centre + 2] = depth
t_fine = caroli(energy, fine, 9 * hop)
t_fine_open = open_block_transmission(energy, fine, 9 * hop, False)
assert t_fine < t_fine_open
temperature = 4.0
thermal = const.k * temperature / const.e
u = np.linspace(-15, 15, 1201)
kernel = 1 / (4 * np.cosh(u / 2)**2)
curve = np.array([impurity_transmission(depth, *impurity_terms(
    energy + thermal * s, hop, spacing, width, position)[:2]) for s in u])
t_thermal = np.sum(kernel * curve) / np.sum(kernel)
wall = 0.3
tail = np.sqrt(kinetic / (wall - energy))
soft = impurity_terms(energy, hop, spacing, width + 2 * tail, position + tail)
t_soft = impurity_transmission(depth, *soft[:2])
gap, permittivity, thickness = 1.4, 13.0, 10.0
alpha = (1 - mass)**2 / gap
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity * width * 1e-9)
vertical = 3 * kinetic * (np.pi / thickness)**2

print(f"general test: largest self-energy error = {worst_sigma:.1e} t")
print(f"general test: largest Fisher-Lee amplitude error = {worst_amplitude:.1e}")
print(f"disorder: largest T change on cutting closed Sigma = {largest_change:.4f}")
print(f"uniform barrier: same change = {worst_uniform:.1e}")
print(f"mass (rough GaAs) = {mass} m_e; mesh = {spacing} nm; width = {width} nm")
print(f"inclusion: distance from edge = {position} nm; U = {1e3*depth:.0f} meV")
print(f"sites per slice = {sites}; hopping t = {1e3*hop:.2f} meV")
print(f"subband bottoms 1, 2, 3 = {1e3*subband[0]:.3f}, {1e3*subband[1]:.3f}, {1e3*subband[2]:.3f} meV")
print(f"electron energy = {1e3*energy:.1f} meV")
print(f"mode 1: Lambda = {1e3*sigma_n[0].real:.2f} meV, Gamma = {-2e3*sigma_n[0].imag:.2f} meV")
print(f"mode 2: Lambda = {1e3*sigma_n[1].real:.2f} meV, Gamma = {abs(2e3*sigma_n[1].imag):.2f} meV")
print(f"mode 2 amplitude decay length = {spacing/kappa:.2f} nm")
print(f"1/U = {1/depth:.3f} 1/eV; A = {a_term:.3f} 1/eV; B = {b_term:.3f} 1/eV")
print(f"effective U = {1e3*effective_depth:.1f} meV")
print(f"T, all modes = {t_full:.4f}")
print(f"T, closed modes omitted = {t_open:.4f}")
print(f"T, only closed self-energy omitted = {t_cut:.4f}")
print(f"T for U = {-1e3*depth:.0f} meV: all modes = {t_repulsive:.4f}, open only = {t_repulsive_open:.4f}")
print(f"closed-mode share of probability on impurity slice = {closed_weight:.4f}")
for count, value in zip(buffers, buffered):
    print(f"closed Sigma omitted, {count} buffer slices per side: T = {value:.5f}")
print(f"error ratio per added slice = {decay_ratio:.4f}; exp(-2 kappa_2 a) = {decay_law:.4f}")
for sample in (0.010, 0.020, 0.023, 0.0245):
    full = caroli(sample, inclusion(0), hop)
    only = open_block_transmission(sample, inclusion(0), hop, False)
    print(f"E = {1e3*sample:.1f} meV: T all modes = {full:.4f}, open only = {only:.4f}")
print(f"transmission zero at E = {1e3*zero_energy:.3f} meV; T there = {t_zero:.1e}")
print(f"T at 1e-6 meV below subband 2 = {t_threshold:.7f}")
print(f"mesh three times finer: T all modes = {t_fine:.4f}, open only = {t_fine_open:.4f}")
print(f"thermal energy at {temperature:.0f} K = {1e3*thermal:.3f} meV; averaged T = {t_thermal:.4f}")
print(f"soft wall (rough height {1e3*wall:.0f} meV): tail = {tail:.2f} nm; estimated T = {t_soft:.4f}")
print(f"nonparabolic mass change, vertical confinement energy left out (rough gap {gap} eV): at E = {200*alpha*energy:.1f} %")
print(f"same estimate inside inclusion = {200*alpha*(energy-depth):.1f} %")
print(f"Coulomb energy at one width (rough permittivity {permittivity:.0f}) = {1e3*coulomb:.2f} meV")
print(f"kinetic energy along wire = {1e3*(energy-subband[0]):.2f} meV")
print(f"second vertical subband ({thickness:.0f} nm hard-wall well) lies {1e3*vertical:.0f} meV higher")
print("all assertions hold")
```

It prints:

```
general test: largest self-energy error = 3.6e-10 t
general test: largest Fisher-Lee amplitude error = 9.5e-16
disorder: largest T change on cutting closed Sigma = 0.1218
uniform barrier: same change = 5.6e-16
mass (rough GaAs) = 0.067 m_e; mesh = 2.0 nm; width = 30.0 nm
inclusion: distance from edge = 10.0 nm; U = -200 meV
sites per slice = 14; hopping t = 142.16 meV
subband bottoms 1, 2, 3 = 6.213, 24.581, 54.302 meV
electron energy = 15.0 meV
mode 1: Lambda = -137.77 meV, Gamma = 70.14 meV
mode 2: Lambda = -109.74 meV, Gamma = 0.00 meV
mode 2 amplitude decay length = 7.73 nm
1/U = -5.000 1/eV; A = 1.426 1/eV; B = 3.107 1/eV
effective U = -528.3 meV
T, all modes = 0.6380
T, closed modes omitted = 0.9248
T, only closed self-energy omitted = 0.8393
T for U = 200 meV: all modes = 0.9700, open only = 0.9248
closed-mode share of probability on impurity slice = 0.3892
closed Sigma omitted, 0 buffer slices per side: T = 0.83927
closed Sigma omitted, 1 buffer slices per side: T = 0.77760
closed Sigma omitted, 3 buffer slices per side: T = 0.70360
closed Sigma omitted, 6 buffer slices per side: T = 0.65458
closed Sigma omitted, 10 buffer slices per side: T = 0.64021
error ratio per added slice = 0.5965; exp(-2 kappa_2 a) = 0.5958
E = 10.0 meV: T all modes = 0.5050, open only = 0.8425
E = 20.0 meV: T all modes = 0.5448, open only = 0.9503
E = 23.0 meV: T all modes = 0.0203, open only = 0.9586
E = 24.5 meV: T all modes = 0.9926, open only = 0.9618
transmission zero at E = 22.849 meV; T there = 2.7e-28
T at 1e-6 meV below subband 2 = 0.9999999
mesh three times finer: T all modes = 0.7942, open only = 0.9299
thermal energy at 4 K = 0.345 meV; averaged T = 0.6367
soft wall (rough height 300 meV): tail = 1.41 nm; estimated T = 0.6430
nonparabolic mass change, vertical confinement energy left out (rough gap 1.4 eV): at E = 1.9 %
same estimate inside inclusion = 26.7 %
Coulomb energy at one width (rough permittivity 13) = 3.69 meV
kinetic energy along wire = 8.79 meV
second vertical subband (10 nm hard-wall well) lies 168 meV higher
all assertions hold
```
